# Why a deep pore roughly halves the activation energy of deposition: a program that tests the result

```python
# RESULT UNDER TEST
# First-order deposition in a deep closed cylindrical pore fed by Knudsen
# diffusion: the TOTAL deposition rate W has, at fixed precursor pressure,
#   E_app = -d ln W / d(1/kT) = w*E_a - kT/2,  w = 1/2 + phi/sinh(2 phi),
# so w -> 1/2 for large phi; a flat surface has E_a - kT/2.
# SYMBOLS: R radius, L depth, s = S0*exp(-E_a/kT) sticking probability,
# v mean thermal speed, k = s*v/4 surface rate constant, D = 2*R*v/3 Knudsen
# diffusivity, n0 precursor density at the mouth, lam = sqrt(R*D/(2k))
# penetration depth, phi = L/lam Thiele modulus.
# Units inside: nm, ns, eV, K (1 nm/ns = 1 m/s).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

KB = const.k / const.e                      # eV/K
TORR = const.torr                           # Pa
R, L = 50.0, 10000.0                        # nm
MASS_U, E_A, S0 = 30.0, 0.5, 1.0            # u, eV, 1
T0, P_PRE, P_TOT = 900.0, 1e-3, 0.1         # K, Torr, Torr


def sticking(T):
    return S0 * np.exp(-E_A / (KB * T))


def speed(T):
    return np.sqrt(8 * const.k * T / (np.pi * MASS_U * const.atomic_mass))


def coefficients(T):
    """Surface rate constant, Knudsen diffusivity, density at fixed pressure."""
    v = speed(T)
    n0 = P_PRE * TORR / (const.k * T) * 1e-27
    return sticking(T) * v / 4, 2 * R * v / 3, n0


def thiele(k, D, radius=R):
    return L * np.sqrt(2 * k / (radius * D))


def total_formula(k, D, n0, radius=R):
    phi = thiele(k, D, radius)
    return 2 * np.pi * radius * L * k * n0 * np.tanh(phi) / phi


def solve_balance(k, D, n0, cells=3000):
    """Finite-volume solution of the slice balance; returns z, n, total rate."""
    h = L / cells
    c, sink = D / h**2, 2 * k / R
    band = np.zeros((3, cells))
    band[0, 1:] = -c
    band[2, :-1] = -c
    band[1] = 2 * c + sink
    band[1, 0] += c                         # mouth half a cell away
    band[1, -1] -= c                        # closed bottom
    rhs = np.zeros(cells)
    rhs[0] = 2 * c * n0
    n = solve_banded((1, 1), band, rhs)
    z = (np.arange(cells) + 0.5) * h
    return z, n, np.sum(2 * np.pi * R * k * n * h)


def arrhenius_energy(rate, T):
    """-d ln(rate)/d(1/kT) by central difference."""
    b = 1 / (KB * T)
    d = 1e-3 * b
    up, down = rate(1 / (KB * (b + d))), rate(1 / (KB * (b - d)))
    return -(np.log(up) - np.log(down)) / (2 * d)


def weight(phi):
    return 0.5 + phi / np.sinh(2 * phi)


# --- Jump law of free molecular flight and the Knudsen diffusivity ---
def ring_to_disk(x):
    """Chance that a cosine-law flight passes x diameters along the axis."""
    return (x * x + 0.5) / np.sqrt(x * x + 1) - x


def flight_chance(x):
    """Same chance from direct integration over emission angles."""
    def inner(psi):
        a = np.arctan(np.cos(psi) / x)
        return np.cos(psi) * (a / 2 - np.sin(2 * a) / 4) / np.pi
    return quad(inner, -np.pi / 2, np.pi / 2)[0]


for x in (0.2, 1.0, 3.0):
    assert abs(flight_chance(x) - ring_to_disk(x)) < 1e-8
# mean square jump = 2 * integral of 2x * chance(x), in squared diameters
near = quad(lambda x: 4 * x * flight_chance(x), 1e-9, 1.0)[0]
far = quad(lambda u: 4 * flight_chance(1 / u) / u**3, 1e-3, 1.0)[0]
far += 4 * 1e-3 / 8                         # tail: chance -> 1/(8 x^3)
jump_sq = (near + far) * (2 * R)**2
D_from_jumps = 0.5 * jump_sq * speed(T0) / (2 * R)
k0, D0, n00 = coefficients(T0)
assert abs(D_from_jumps / D0 - 1) < 1e-4

# --- Profile, total rate and apparent energy against the numerical balance ---
temps = (400.0, 500.0, 600.0, 700.0, 800.0, 900.0, 1000.0)
table = []
for T in temps:
    k, D, n0 = coefficients(T)
    phi = thiele(k, D)
    z, n, total = solve_balance(k, D, n0)
    exact = n0 * np.cosh(phi * (1 - z / L)) / np.cosh(phi)
    assert np.max(np.abs(n - exact)) < 1e-4 * n0
    assert abs(total / total_formula(k, D, n0) - 1) < 1e-4
    e_num = arrhenius_energy(lambda t: solve_balance(*coefficients(t))[2], T)
    e_app = weight(phi) * E_A - KB * T / 2
    assert abs(e_num - e_app) < 2e-4
    table.append((T, sticking(T), phi, weight(phi), e_num))

phi0 = thiele(k0, D0)
lam0 = L / phi0
kT = KB * T0
flat_num = arrhenius_energy(
    lambda t: coefficients(t)[0] * coefficients(t)[2], T0)
assert abs(flat_num - (E_A - kT / 2)) < 1e-5
pore_num = arrhenius_energy(lambda t: solve_balance(*coefficients(t))[2], T0)
# same comparison at fixed precursor density
pore_dens = arrhenius_energy(
    lambda t: solve_balance(*coefficients(t)[:2], n00)[2], T0)
flat_dens = arrhenius_energy(lambda t: coefficients(t)[0], T0)
assert abs(pore_dens - (weight(phi0) * E_A + kT / 2)) < 2e-4

# --- Local energies and their deposit-weighted mean ---
def local_growth(T):
    k, D, n0 = coefficients(T)
    return k * solve_balance(k, D, n0)[1]


z, n, _ = solve_balance(k0, D0, n00)
e_loc = arrhenius_energy(local_growth, T0)
arg = phi0 * (1 - z / L)
e_loc_formula = E_A * (1 + 0.5 * (arg * np.tanh(arg)
                                  - phi0 * np.tanh(phi0))) - kT / 2
assert np.max(np.abs(e_loc - e_loc_formula)) < 5e-4
mean_local = np.sum(e_loc * n) / np.sum(n)
assert abs(mean_local - (weight(phi0) * E_A - kT / 2)) < 2e-4

# --- A strongly activated diffusivity spoils the halving ---
E_D_TEST = 0.3


def total_activated(T):
    k, _, n0 = coefficients(T)
    D = D0 * np.exp(-E_D_TEST * (1 / (KB * T) - 1 / kT))
    return solve_balance(k, D, n0)[2]


e_activated = arrhenius_energy(total_activated, T0)
w0 = weight(phi0)
assert abs(e_activated - (-kT + w0 * (E_A + kT / 2)
                          + (1 - w0) * E_D_TEST)) < 2e-4


# --- Ballistic flights between walls, no diffusion equation ---
def ballistic_uptake(s, h=0.1):
    """Fraction of molecules entering the mouth that deposit (mirror end)."""
    cells = int(round(L / (2 * R) / h))
    m = np.arange(2 * cells)
    kern = np.empty(2 * cells)
    kern[0] = 1 - 2 * ring_to_disk(h / 2)
    kern[1:] = (ring_to_disk((m[1:] - 0.5) * h)
                - ring_to_disk((m[1:] + 0.5) * h))
    i = np.arange(cells)
    K = (kern[np.abs(i[:, None] - i[None, :])]
         + kern[2 * cells - 1 - i[:, None] - i[None, :]])
    x = (i + 0.5) * h
    source = ring_to_disk(x) + ring_to_disk(2 * cells * h - x)
    hits = np.linalg.solve(np.eye(cells) - (1 - s) * K, source)
    return 4 * s * h * np.sum(hits)


def diffusive_uptake(s):
    lam = R * np.sqrt(4 / (3 * s))
    return 8 * R / (3 * lam) * np.tanh(L / lam)


assert abs(ballistic_uptake(1.0) - 1) < 3e-3   # perfect sticking takes all
# The two descriptions differ by terms of order R/lam (with a logarithm),
# so the gap must stay within a few R/lam and shrink as s falls.
gaps = []
for s in (1e-2, 2.5e-3, 6.25e-4):
    gap = abs(ballistic_uptake(s) / diffusive_uptake(s) - 1)
    assert gap < 5 * np.sqrt(3 * s / 4)
    gaps.append(gap)
assert gaps[1] < 0.8 * gaps[0] and gaps[2] < 0.8 * gaps[1]
s_ref = sticking(T0)
up_ball, up_diff = ballistic_uptake(s_ref), diffusive_uptake(s_ref)
flux0 = n00 * speed(T0) / 4                 # 1/(nm^2 ns)
assert abs(up_diff * flux0 * np.pi * R**2
           / solve_balance(k0, D0, n00)[2] - 1) < 1e-4
e_ball = arrhenius_energy(
    lambda t: coefficients(t)[2] * speed(t) * ballistic_uptake(sticking(t)),
    T0)
assert abs((e_ball + kT / 2) / E_A - 0.5) < 0.08   # order R/lam effects

# --- Heating from 850 K to 950 K: growth rate, depth, total ---
TA, TB = 850.0, 950.0
ca, cb = coefficients(TA), coefficients(TB)
grow_ratio = cb[0] * cb[2] / (ca[0] * ca[2])
depth_ratio = thiele(*ca[:2]) / thiele(*cb[:2])
total_ratio = solve_balance(*cb)[2] / solve_balance(*ca)[2]
assert abs(total_ratio / (grow_ratio * depth_ratio) - 1) < 1e-3
two_point = np.log(total_ratio) / (1 / (KB * TA) - 1 / (KB * TB))

# --- Size of neglected effects ---
COLL_D, SITE_VOL, SITE_DENS = 0.5, 0.02, 7.0     # nm, nm^3, 1/nm^2
FILM, GAP = 5.0, 1e7                             # nm, nm
mfp = (const.k * T0 / (np.sqrt(2) * np.pi * (COLL_D * 1e-9)**2
                       * P_TOT * TORR)) * 1e9
# Elementary estimate; the hard-sphere kinetic value is about 1.8 times larger
# and would lower the depletion at 150 nm pitch from about 23 % to 14 %.
D_gas = speed(T0) * mfp / 3
react_flux = s_ref * flux0 * 1e9                 # 1/(nm^2 s)
growth = react_flux * SITE_VOL                   # nm/s
r_thin = R - FILM
narrow = total_formula(k0, 2 * r_thin * speed(T0) / 3, n00, r_thin) \
    / total_formula(k0, D0, n00) - 1
block_time = 0.1 * SITE_DENS / react_flux


def depletion(pitch):
    f = np.pi * R**2 / pitch**2
    uptake = (1 - f) * k0 + f * up_diff * speed(T0) / 4
    return uptake / (uptake + D_gas / GAP)


print(f"Radius {R:.0f} nm, depth {L:.0f} nm, mass {MASS_U:.0f} u")
print(f"E_a {E_A:.2f} eV, s0 {S0:.0f}, T {T0:.0f} K, kT {kT:.4f} eV")
print(f"Precursor {P_PRE:.3f} Torr, total {P_TOT:.1f} Torr")
print(f"Sticking probability s: {s_ref:.3e}")
print(f"Mean speed v: {speed(T0):.1f} nm/ns")
print(f"Surface rate constant k: {k0:.4f} nm/ns")
print(f"Knudsen diffusivity D: {D0:.4e} nm^2/ns")
print(f"D from jump quadrature: {D_from_jumps:.4e} nm^2/ns")
print(f"Mouth density n0: {n00:.3e} nm^-3")
print(f"Mean molecules in pore if filled at n0: {n00*np.pi*R*R*L:.2f}")
print(f"Penetration depth: {lam0:.0f} nm, Thiele modulus: {phi0:.3f}")
print(f"Total rate W: {total_formula(k0, D0, n00)*1e9:.3e} molecules/s")
print(f"Mean/mouth growth: {np.tanh(phi0)/phi0:.4f}")
print(f"Bottom/mouth growth: {1/np.cosh(phi0):.2e}")
print("Table, fixed pressure: T(K), s, phi, w, E_app(eV)")
for row in table:
    print("  %5.0f  %.2e  %7.3f  %.4f  %.4f" % row)
print(f"Flat surface energy, fixed pressure: {flat_num:.4f} eV")
print(f"Pore energy, fixed pressure: {pore_num:.4f} eV")
print(f"Ratio pore/flat, fixed pressure: {pore_num/flat_num:.3f}")
print(f"Flat surface energy, fixed density: {flat_dens:.4f} eV")
print(f"Pore energy, fixed density: {pore_dens:.4f} eV")
print(f"Ratio pore/flat, fixed density: {pore_dens/flat_dens:.3f}")
for mult in (0, 1, 2, 3):
    if mult == 0:
        val = flat_num                      # density at the mouth is imposed
    else:
        val = np.interp(mult * lam0, z, e_loc)
    print(f"Local energy at {mult} penetration depths: {val:.4f} eV")
print(f"Deposit-weighted mean local energy: {mean_local:.4f} eV")
print(f"Pore energy if D had {E_D_TEST:.1f} eV: {e_activated:.4f} eV")
print(f"{TA:.0f} to {TB:.0f} K: mouth growth x {grow_ratio:.4f}")
print(f"{TA:.0f} to {TB:.0f} K: penetration depth x {depth_ratio:.4f}")
print(f"{TA:.0f} to {TB:.0f} K: total rate x {total_ratio:.4f}")
print(f"Two-temperature pore energy: {two_point:.4f} eV")
print(f"Uptake fraction, diffusion: {up_diff:.4f}")
print(f"Uptake fraction, ballistic: {up_ball:.4f}")
print(f"Ballistic change of total rate: {100*(up_ball/up_diff-1):.1f} %")
print(f"Pore energy, ballistic: {e_ball:.4f} eV")
print(f"Gas mean free path ({COLL_D} nm molecules): {mfp:.2e} nm")
print(f"D over gas diffusivity: {D0/D_gas:.1e}")
print(f"Mouth growth ({SITE_VOL} nm^3 per molecule): {growth:.4f} nm/s")
print(f"Time for {FILM:.0f} nm at mouth: {FILM/growth:.0f} s")
print(f"Rate change if {FILM:.0f} nm narrower radius: {100*narrow:.1f} %")
print(f"Diffusion time over one penetration depth: {lam0**2/D0:.1f} ns")
print(f"Depletion, {GAP:.0e} nm gas gap, pitch 1000 nm: "
      f"{100*depletion(1000.0):.1f} %")
print(f"Depletion, same gap, pitch 150 nm: {100*depletion(150.0):.1f} %")
print(f"Blocking time for 10 % of {SITE_DENS:.0f} sites/nm^2: "
      f"{block_time:.2f} s")
print("PASS")
```

Output:

```
Radius 50 nm, depth 10000 nm, mass 30 u
E_a 0.50 eV, s0 1, T 900 K, kT 0.0776 eV
Precursor 0.001 Torr, total 0.1 Torr
Sticking probability s: 1.585e-03
Mean speed v: 797.0 nm/ns
Surface rate constant k: 0.3159 nm/ns
Knudsen diffusivity D: 2.6566e+04 nm^2/ns
D from jump quadrature: 2.6566e+04 nm^2/ns
Mouth density n0: 1.073e-08 nm^-3
Mean molecules in pore if filled at n0: 0.84
Penetration depth: 1450 nm, Thiele modulus: 6.896
Total rate W: 1.544e+06 molecules/s
Mean/mouth growth: 0.1450
Bottom/mouth growth: 2.02e-03
Table, fixed pressure: T(K), s, phi, w, E_app(eV)
    400  5.02e-07    0.123  0.9950  0.4803
    500  9.12e-06    0.523  0.9192  0.4381
    600  6.31e-05    1.376  0.6763  0.3123
    700  2.51e-04    2.746  0.5226  0.2312
    800  7.08e-04    4.609  0.5009  0.2160
    900  1.59e-03    6.896  0.5000  0.2112
   1000  3.02e-03    9.520  0.5000  0.2069
Flat surface energy, fixed pressure: 0.4612 eV
Pore energy, fixed pressure: 0.2112 eV
Ratio pore/flat, fixed pressure: 0.458
Flat surface energy, fixed density: 0.5388 eV
Pore energy, fixed density: 0.2888 eV
Ratio pore/flat, fixed density: 0.536
Local energy at 0 penetration depths: 0.4612 eV
Local energy at 1 penetration depths: 0.2112 eV
Local energy at 2 penetration depths: -0.0389 eV
Local energy at 3 penetration depths: -0.2896 eV
Deposit-weighted mean local energy: 0.2112 eV
Pore energy if D had 0.3 eV: 0.3418 eV
850 to 950 K: mouth growth x 1.9405
850 to 950 K: penetration depth x 0.6982
850 to 950 K: total rate x 1.3548
Two-temperature pore energy: 0.2113 eV
Uptake fraction, diffusion: 0.0920
Uptake fraction, ballistic: 0.0856
Ballistic change of total rate: -6.9 %
Pore energy, ballistic: 0.1962 eV
Gas mean free path (0.5 nm molecules): 8.39e+05 nm
D over gas diffusivity: 1.2e-04
Mouth growth (0.02 nm^3 per molecule): 0.0678 nm/s
Time for 5 nm at mouth: 74 s
Rate change if 5 nm narrower radius: -19.0 %
Diffusion time over one penetration depth: 79.1 ns
Depletion, 1e+07 nm gas gap, pitch 1000 nm: 2.0 %
Depletion, same gap, pitch 150 nm: 22.8 %
Blocking time for 10 % of 7 sites/nm^2: 0.21 s
PASS
```
